# Contact and pseudocontact shifts of a nucleus near a paramagnetic ion, part 1

(Sections cited here and not found follow in the later parts.)

A molecule in solution carries one paramagnetic ion and, at some distance from it, a nucleus with spin \(\mathbf I\) and gyromagnetic ratio \(\gamma\). The sample sits in a field \(\mathbf B\) at temperature \(T\), and \(\beta=1/kT\). SI units are used, except that ionic level energies are quoted in cm⁻¹. Angular momenta are dimensionless. The nuclear moment is \(\hbar\gamma\mathbf I\), and the moment operator of the unpaired electrons is
\[
\boldsymbol\mu=-\mu_B(\mathbf L+g_e\mathbf S),\qquad g_e=2.00232 .
\]
The ion is at the origin, the nucleus at \(\mathbf r=r\hat{\mathbf r}\) with polar angles \(\theta,\phi\) in a frame fixed to the molecule, and an electron at \(\mathbf u\) with length \(u\) and angles \(\vartheta,\varphi\). The paramagnetic shift \(\delta\) is defined by the resonance frequency \(\omega=\gamma B(1+\delta)\), measured against an otherwise identical diamagnetic molecule, so a positive \(\delta\) means an extra field parallel to \(\mathbf B\), and the diamagnetic response of the electrons is left out throughout. The susceptibility is taken per ion, in m³, through \(\langle\mu_a\rangle=\sum_b\chi_{ab}B_b/\mu_0\). The program that tests the results and supplies the numbers not worked out by hand in the text is printed after it, with its output.

## (a) The field at the nucleus

**Problem.** Write the hyperfine coupling as \(H_{\rm hf}=-\hbar\gamma\,\mathbf I\cdot\mathbf b\). Find the field \(\mathbf b\) made by (i) the currents of an f shell at a nucleus well outside it, with the size of the first correction, and (ii) a small spin density present at the nucleus itself.

**Solution.** (i) In thermal equilibrium the electrons carry a steady current density \(\mathbf j(\mathbf u)\), and charge conservation makes it divergence-free. It consists of the orbital current and of the current \(\nabla\times\mathbf M\) equivalent to the spin magnetization \(\mathbf M\). The vector potential at the nucleus is
\[
\mathbf A(\mathbf r)=\frac{\mu_0}{4\pi}\int\frac{\mathbf j(\mathbf u)}{|\mathbf r-\mathbf u|}\,d^3u,\qquad \frac1{|\mathbf r-\mathbf u|}=\frac1r+\frac{\mathbf r\cdot\mathbf u}{r^3}+O\!\left(\frac{u^2}{r^3}\right).
\]
The volume integral of a divergence vanishes for a localized current. Applied to \(\nabla\cdot(\mathbf j\,u_a)=j_a\) this gives \(\int j_a=0\), so the \(1/r\) term drops out. Applied to \(\nabla\cdot(\mathbf j\,u_au_b)=j_au_b+j_bu_a\) it shows that \(\int j_au_b\) is antisymmetric, so \(\int j_au_b=\tfrac12\int(j_au_b-j_bu_a)\). With \(\mathbf m=\tfrac12\int\mathbf u\times\mathbf j\), the identity \(\sum_c\epsilon_{cba}\epsilon_{cde}=\delta_{bd}\delta_{ae}-\delta_{be}\delta_{ad}\) gives \((\mathbf m\times\mathbf r)_a=\tfrac12\sum_b r_b\int(u_bj_a-u_aj_b)\), and therefore
\[
\mathbf A=\frac{\mu_0}{4\pi}\frac{\mathbf m\times\mathbf r}{r^3}.
\]
For the orbital current each electron contributes \(\tfrac12\mathbf u\times(-e\mathbf p/m_e)=-\mu_B\mathbf l\), where the diamagnetic and the small spin–orbit parts of the velocity are neglected. For the spin current, integration by parts moves the derivative onto \(u_d\) and gives \(\tfrac12\int\mathbf u\times(\nabla\times\mathbf M)=\int\mathbf M=-g_e\mu_B\langle\mathbf S\rangle\), because \(\sum_{de}\epsilon_{cde}\epsilon_{gde}=2\delta_{cg}\). Hence \(\mathbf m=\langle\boldsymbol\mu\rangle\): spin and orbit enter only through the total moment.

For constant \(\mathbf m\), \(\nabla\times(\mathbf m\times\mathbf F)=\mathbf m\,\nabla\cdot\mathbf F-(\mathbf m\cdot\nabla)\mathbf F\). With \(\mathbf F=\mathbf r/r^3\) one has \(\partial_bF_a=(\delta_{ab}-3\hat r_a\hat r_b)/r^3\), whose trace vanishes, so
\[
b^{\rm dip}_a=\frac{\mu_0}{4\pi r^3}\sum_cT_{ac}\,\mu_c,\qquad T_{ac}=3\hat r_a\hat r_c-\delta_{ac}. \tag{1}
\]
The tensor \(T\) is symmetric and traceless. The next term of the expansion involves \(\int j_au_bu_c\). In a pure f shell all states have the same parity, the current is odd under \(\mathbf u\to-\mathbf u\), and this integral vanishes. The first surviving correction is cubic in \(\mathbf u\) and has relative size \(\langle u^2\rangle/r^2\).

The coefficient can be found for the f orbital with \(m=3\), whose density is proportional to \((1-c^2)^3\) with \(c=\cos\vartheta\), and a nucleus on the \(z\) axis at distance \(d=(u^2-2ruc+r^2)^{1/2}\) from the electron. The needed average is
\[
\langle c^2\rangle=\frac{\int_0^1c^2(1-c^2)^3dc}{\int_0^1(1-c^2)^3dc}=\frac{\frac13-\frac35+\frac37-\frac19}{1-1+\frac35-\frac17}=\frac{16/315}{16/35}=\frac19. \tag{2}
\]
A current ring of radius \(\rho\) and moment \(d\mu=\pi\rho^2dI\) gives the axial field \(\mu_0\rho^2dI/2d^3=\mu_0\,d\mu/2\pi d^3\). The azimuthal current density is proportional to \(|\psi|^2/\rho\), so \(d\mu\propto|\psi|^2\rho\,d\rho\,dz\) is weighted by the electron density, and the ratio of the true field to the point-dipole field is \(\langle r^3/d^3\rangle\). Differentiating \(1/d=\sum_nu^nP_n(c)/r^{n+1}\) with respect to \(c\) gives \(r^3/d^3=\sum_n(u/r)^nP'_{n+1}(c)\). The \(n=1\) term is odd in \(c\), and the \(n=2\) term is \(\tfrac12(15c^2-3)\to-\tfrac23\). A spin dipole along \(z\) gives an axial field proportional to \(\tfrac12\partial_r^2(1/d)=\sum_n\tfrac12(n+1)(n+2)u^nP_n/r^{n+3}\), whose \(n=2\) coefficient is \(6P_2=3(3c^2-1)\to-2\). For a model shell with \(\langle u^2\rangle^{1/2}=0.5\) Å and \(r=5\) Å, \(\langle u^2\rangle/r^2=0.01\), and the leading errors relative to the point-dipole field are \(-0.0067\) (orbit) and \(-0.020\) (spin). Direct quadrature gives \(-0.0066\) and \(-0.0198\), and the program tests that both fall by a factor 4, to within 5 %, when \(r\) is doubled.

(ii) Cut a small sphere around the nucleus, inside which \(\mathbf M\) is uniform. Everything outside it acts through dipolar fields. Inside a uniformly magnetized body \(H_a=-\sum_bN_{ab}M_b\) with \(N_{ab}=-\partial_a\partial_b\int d^3u/4\pi d\). Since \(\nabla^2(1/4\pi d)=-\delta^3(\mathbf r-\mathbf u)\), the trace of \(N\) is 1, and at the centre of a sphere isotropy gives \(N_{ab}=\delta_{ab}/3\). Thus \(\mathbf b=\mu_0(\mathbf H+\mathbf M)=\tfrac23\mu_0\mathbf M(\mathbf r)\), the Fermi contact field. In an orbitally nondegenerate spin multiplet the spin-density operator is a vector under spin rotations and is proportional to \(\mathbf S\) (the argument is given in part (f)). If \(\rho_s=n_\uparrow-n_\downarrow\) at the nucleus in the state \(M=S\), then \(\sum_i\mathbf s_i\,\delta^3(\mathbf u_i-\mathbf r)=\rho_s\mathbf S/2S\), since both sides have \(z\) component \(\rho_s/2\) in that state. Then
\[
H_{\rm con}=A\,\mathbf I\cdot\mathbf S,\qquad \mathbf b^{\rm con}=-\frac{A}{\hbar\gamma}\mathbf S,\qquad A=\frac{2\mu_0}{3}g_e\mu_B\hbar\gamma\frac{\rho_s}{2S}. \tag{3}
\]
For a lanthanide the form \(A\,\mathbf I\cdot\mathbf S\) with a scalar \(A\) is a model assumption: the spin density transferred to the ligand is taken to follow the total f spin.

## (b) Fast electron relaxation

**Problem.** Take a spin \(S\) with isotropic \(g\) and the coupling (3). The electron jumps between its Zeeman levels \(M\) with rates of order \(1/\tau\) that obey detailed balance. Find the nuclear resonance frequency for slow and for fast jumps, and state what is neglected.

**Solution.** With \(\mathbf B\) along \(z\) the part of the Hamiltonian that is diagonal in \(M\) and in the nuclear projection \(m_I\) is \(g\mu_BBM-\hbar\gamma Bm_I+AMm_I\). While the electron is in level \(M\) the nucleus precesses at \(\gamma B+\Omega_M\) with \(\Omega_M=-AM/\hbar\). Let \(\rho_M(t)\) be the transverse nuclear magnetization, in the frame rotating at \(\gamma B\), of the molecules whose electron is in level \(M\). It precesses and is carried between levels by the jumps:
\[
\dot\rho=(W+i\Omega)\rho .
\]
Here \(\Omega\) is diagonal, the columns of the rate matrix \(W\) sum to zero (\(\mathbf 1^{\sf T}W=0\)), and \(Wp=0\) for the Boltzmann populations \(p_M\). Each eigenvalue \(\lambda\) of \(W+i\Omega\) is a line at offset \(\operatorname{Im}\lambda\) with decay rate \(-\operatorname{Re}\lambda\).

For \(A\tau/\hbar\gg1\), \(W\) is the perturbation, the eigenvalues are close to \(i\Omega_M\), and the spectrum is a multiplet of \(2S+1\) lines. For \(A\tau/\hbar\ll1\), \(i\Omega\) is the perturbation. All eigenvalues of \(W\) but one decay at rates of order \(1/\tau\) and are unobservably broad; the zero eigenvalue is the one to follow. Write \(\lambda=\lambda_1+\lambda_2+\dots\) and \(v=p+v_1+\dots\) with \(\mathbf 1^{\sf T}v_1=0\). At first order \(Wv_1+i\Omega p=\lambda_1p\), and multiplying by \(\mathbf 1^{\sf T}\) gives
\[
\lambda_1=i\sum_Mp_M\Omega_M=i\langle\Omega\rangle .
\]
With \(\delta\Omega=\Omega-\langle\Omega\rangle\) the first-order equation reads \(Wv_1=-i\,\delta\Omega\,p\). The vector \(y=\delta\Omega\,p\) has zero sum, so \(e^{Wt}y\) decays, \(W\int_0^\infty e^{Wt}y\,dt=-y\), and \(v_1=i\int_0^\infty e^{Wt}\delta\Omega\,p\,dt\). At second order \(\lambda_2=\mathbf 1^{\sf T}i\Omega v_1=-\int_0^\infty\mathbf 1^{\sf T}\delta\Omega\,e^{Wt}\delta\Omega\,p\,dt\), which is minus the time integral of the correlation function of \(\delta\Omega\). It is real and of order \((A/\hbar)^2\tau\): a width, not a shift. The next change of frequency is of third order in \(A\). The program tests both regimes by diagonalizing \(W+i\Omega\) for \(S=5/2\).

Nothing in the argument used the form of the levels. If \(n\) labels the electronic eigenstates in the field, the nucleus feels \(\sum_np_n\mathbf b_{nn}=\langle\mathbf b\rangle\), the thermal average of the field operator. The precession frequency is set by \(|\mathbf B+\langle\mathbf b\rangle|=B+\hat{\mathbf B}\cdot\langle\mathbf b\rangle+O(b^2/B)\), so
\[
\delta=\frac{\hat{\mathbf B}\cdot\langle\mathbf b\rangle}{B}. \tag{4}
\]
Equation (4) is of first order in the hyperfine coupling. The flip-flop terms \(\tfrac A2(I_+S_-+I_-S_+)\) act at second order. For sharp electron levels with spacing \(\epsilon=g\mu_BB\), the state \(|M,m_I\rangle\) is pushed down by \(|M+1,m_I-1\rangle\) and up by \(|M-1,m_I+1\rangle\):
\[
E^{(2)}=\frac{A^2}{4\epsilon}\big[(X_S-M^2+M)(Y-m_I^2-m_I)-(X_S-M^2-M)(Y-m_I^2+m_I)\big],
\]
with \(X_S=S(S+1)\) and \(Y=I(I+1)\). The part linear in \(m_I\) is \(-A^2(X_S-M^2)m_I/2\epsilon\). Using \(\langle M^2\rangle=X_S/3\) and \(\langle M\rangle=-\beta\epsilon X_S/3\) from part (c), its average is \(-A^2X_Sm_I/3\epsilon\), and its ratio to the first-order term \(A\langle M\rangle m_I\) is \(A\,kT/\epsilon^2\). For sharp levels the first-order treatment therefore needs \(|A|\,kT\ll(g\mu_BB)^2\), a condition that improves as \(B^{-2}\). This estimate is not carried over to relaxation-broadened levels here.

## (c) The contact shift of a spin

**Problem.** Find \(\langle M^2\rangle_0\) and \(\langle M^4\rangle_0\), the unweighted averages over \(M=-J,\dots,J\). Use them to find the contact shift of a spin \(S\) with isotropic \(g\), including the leading saturation correction. Evaluate it for a proton with \(S=5/2\), \(g=g_e\), \(A/h=1\) MHz at 300 K.

**Solution.** Let \(N=2J+1\), \(X=J(J+1)\), so \(N^2-1=4X\). The geometric series gives \(\sum_Me^{-xM}=\sinh(N\eta)/\sinh\eta\) with \(\eta=x/2\). From \(\sinh y=y(1+y^2/6+y^4/120+\dots)\), the reciprocal series is \(\eta/\sinh\eta=1-\eta^2/6+(\tfrac1{36}-\tfrac1{120})\eta^4=1-\eta^2/6+7\eta^4/360\), and
\[
\frac1N\sum_Me^{-xM}=1+\frac{N^2-1}{6}\eta^2+\frac{3N^4-10N^2+7}{360}\eta^4+\dots
\]
The last numerator is \((N^2-1)(3N^2-7)=4X(12X-4)\). The left side is also \(1+x^2\langle M^2\rangle_0/2+x^4\langle M^4\rangle_0/24\), odd powers vanishing by symmetry. Matching with \(\eta^2=x^2/4\) and \(\eta^4=x^4/16\),
\[
\langle M^2\rangle_0=\frac{2}{4}\cdot\frac{4X}{6}=\frac X3,\qquad\langle M^4\rangle_0=\frac{24}{16}\cdot\frac{16X(3X-1)}{360}=\frac{X(3X-1)}{15}. \tag{5}
\]
For the spin, \(x=\beta g\mu_BB\) and \(X=S(S+1)\). Expanding numerator and denominator of the thermal average,
\[
\langle M\rangle=\frac{-x\langle M^2\rangle_0-x^3\langle M^4\rangle_0/6}{1+x^2\langle M^2\rangle_0/2}=-\frac{xX}{3}\Big[1+x^2\Big(\frac{3X-1}{30}-\frac X6\Big)\Big]=-\frac{xX}3\Big[1-\frac{2X+1}{30}x^2\Big].
\]
Equations (3) and (4) give \(\delta=-A\langle M\rangle/\hbar\gamma B\), so in linear response
\[
\delta_{\rm con}=\frac{A}{\hbar\gamma}\,\frac{g\mu_BS(S+1)}{3kT}. \tag{6}
\]
The two minus signs have a plain origin. The spin polarizes against the field, its moment along the field, and a positive spin density \(\rho_s\) then adds a field parallel to \(\mathbf B\). Since \(A/\hbar\gamma\) is proportional to \(\rho_s\) and independent of \(\gamma\), the sign of \(\delta_{\rm con}\) is the sign of \(\rho_s\). The shift follows the Curie law \(T^{-1}\) and needs no anisotropy.

For the numbers, \(A/\hbar\gamma=2\pi\times10^6/(2.67522\times10^8)=0.02349\) T. With \(\mu_B/k=0.67171\) K/T, \(x/B=2.00232\times0.67171/300=4.483\times10^{-3}\) T⁻¹, and \(X/3=8.75/3\) gives \(\langle S_z\rangle/B=-0.01308\) T⁻¹. The product is \(0.02349\times0.01308=3.07\times10^{-4}\), and with full digits 307.12 ppm. The jump model with \(\tau=10^{-11}\) s at 1 T gives 307.11 ppm. The saturation correction there is \(-(18.5/30)(4.483\times10^{-3})^2=-1.2\times10^{-5}\) relative to (6), or \(-0.004\) ppm, which is compatible with the two rounded values. These digits compare the formula with the jump model only: both omit the flip-flop term of part (b), whose sharp-level estimate \(A\,kT/\epsilon^2\approx8\times10^{-3}\) relative to (6) at 1 T is far larger than the saturation.

## (d) Linear response and tumbling

**Problem.** The ion has a general zero-field Hamiltonian \(H_0\) with levels \(E_n\). Find \(\chi_{ab}\). Then average (4) over fast tumbling, and find the order at which the field disturbs this average.

**Solution.** Let \(H=H_0+V\) with \(V=-\mathbf B\cdot\boldsymbol\mu\). The operator \(U(\beta)=e^{\beta H_0}e^{-\beta H}\) obeys \(dU/d\beta=e^{\beta H_0}(H_0-H)e^{-\beta H}=-e^{\beta H_0}Ve^{-\beta H_0}U\) with \(U(0)=1\). Integrating once with \(U\approx1\) on the right,
\[
e^{-\beta H}=e^{-\beta H_0}-\int_0^\beta d\tau\,e^{-(\beta-\tau)H_0}Ve^{-\tau H_0}+O(V^2).
\]
\(H_0\) is even and \(\boldsymbol\mu\) odd under time reversal, so \(\operatorname{Tr}(e^{-\beta H_0}\mu_a)=0\). There is then no moment at zero field, and the partition function \(Z\) does not change at first order. Multiplying by \(\mu_a\) and taking the trace,
\[
\chi_{ab}=\frac{\mu_0}{Z}\int_0^\beta d\tau\operatorname{Tr}\big[\mu_a\,e^{-(\beta-\tau)H_0}\mu_b\,e^{-\tau H_0}\big]. \tag{7}
\]
In the eigenbasis the integrand is \(\sum_{nm}(\mu_a)_{nm}(\mu_b)_{mn}e^{-\beta E_m}e^{\tau(E_m-E_n)}\), and the integral over \(\tau\) gives
\[
\chi_{ab}=\mu_0\sum_{nm}(\mu_a)_{nm}(\mu_b)_{mn}\,w_{nm},\qquad w_{nm}=\frac{p_n-p_m}{E_m-E_n}, \tag{8}
\]
with \(p_n=e^{-\beta E_n}/Z\) and \(w_{nm}=\beta p_n\) when \(E_n=E_m\). This is the Van Vleck formula: degenerate pairs give Curie terms, the others give terms from field-induced mixing. Since \(w_{nm}=w_{mn}\), exchanging the labels shows \(\chi_{ab}=\chi_{ba}\), so \(\chi\) has principal axes.

The same argument with \(b_a\) in place of \(\mu_a\) shows that \(\langle b_a\rangle=\sum_b\kappa_{ab}B_b\) for a tensor \(\kappa\) fixed in the molecule. For a field direction \(\mathbf n=\hat{\mathbf B}\) in the molecular frame, (4) is \(\delta(\mathbf n)=\sum_{ab}n_a\kappa_{ab}n_b\). If reorientation is fast against the spread of \(\gamma B\,\delta(\mathbf n)\), part (b) applies again with orientations as the states. For equally likely orientations \(\langle n_an_b\rangle\) is an isotropic tensor with unit trace, namely \(\delta_{ab}/3\), and
\[
\delta=\tfrac13\operatorname{Tr}\kappa. \tag{9}
\]
The field disturbs this in two ways. The moment saturates, which is a relative correction of order \(B^2\) as in part (c), because time reversal allows only odd powers of \(B\) in \(\langle\boldsymbol\mu\rangle\). And orientations are weighted by \(e^{-\beta F(\mathbf n)}\), where \(\partial F/\partial B_a=-\langle\mu_a\rangle\) integrates to \(F=-B^2\,\mathbf n\cdot\chi\cdot\mathbf n/2\mu_0\). Split \(\chi=\bar\chi\,1+\chi'\) with \(\chi'\) traceless; only \(\chi'\) depends on orientation. The isotropic fourth moment is \(\langle n_an_bn_cn_d\rangle=(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc})/15\), the constant being fixed by contracting \(a=b\), \(c=d\), which gives \((9+3+3)/15=1\). To first order in the weight,
\[
\langle n_an_b\rangle=\frac{\delta_{ab}}3+\frac{\beta B^2}{2\mu_0}\cdot\frac{2}{15}\chi'_{ab}=\frac{\delta_{ab}}3+\frac{\beta B^2}{15\mu_0}\chi'_{ab}. \tag{10}
\]
Alignment is thus also of relative order \(B^2\).

We now have the hyperfine field at the nucleus, the contact shift of a spin, the susceptibility of a general ion, and the rule that fast tumbling leaves one third of the trace of \(\kappa\). It remains to apply this rule to the dipolar field, and to find both shifts for lanthanide ions and their trend along the series.

Numerical values quoted here were computed with a short program.
